# Charging Energy of a 5 nm Metal Sphere in an Oxide: a numerical check

```python
"""Charging energy of a metal sphere in a dielectric.

Result under test: Ec = e^2/(2C) = e^2/(8 pi eps0 eps_r R), C = 4 pi eps0 eps_r R.
For R = 5 nm and eps_r = 4 this is about 36 meV, not 18 meV.
Symbols: R radius, eps_r relative permittivity, d oxide thickness between the
sphere and an electrode, K = e/(4 pi eps0) in V nm. Lengths are in nm,
energies in eV, potentials in V, fields in V/nm (1 V/nm = 10 MV/cm).
"""
import numpy as np
from mpmath import jtheta
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm

K = const.e / (4 * np.pi * const.epsilon_0) * 1e9
R, eps_r, d, temperature = 5.0, 4.0, 3.0, 300.0
electron_density = 60.0      # per nm^3, rough value for a noble metal
barrier, mass_ratio = 3.5, 0.4   # rough values for the oxide
breakdown = 10.0             # MV/cm, rough value for the oxide

# Derived formulas for the isolated sphere
capacitance = 4 * np.pi * const.epsilon_0 * eps_r * R * 1e-9
Ec = const.e / (2 * capacitance)
surface_field = K / (eps_r * R**2)


def shell_integral(r, kind):
    """Potential or radial field at r of one elementary charge spread evenly
    over the sphere; w is defined by cos(theta) = 1 - w^2."""
    def integrand(w):
        distance = np.sqrt((r - R)**2 + 2 * r * R * w**2)
        if kind == "potential":
            return w / distance
        return w * (r - R + R * w**2) / distance**3
    split = min(1.0, abs(r - R) / R)
    value = quad(integrand, 0, np.sqrt(2), points=[split], limit=200)[0]
    return K / eps_r * value


def field_energy(number, outer_radius=np.inf):
    """Energy (eV) of the field between R and outer_radius, with r = R/t."""
    t_min = R / outer_radius
    nodes, weights = np.polynomial.legendre.leggauss(8)
    total = 0.0
    for x, weight in zip(nodes, weights):
        t = t_min + (1 - t_min) * (x + 1) / 2
        r = R / t
        field = number * shell_integral(r, "field")
        total += weight * (1 - t_min) / 2 * field**2 * r**2 * R / t**2
    return eps_r / (2 * K) * total


# The surface charge gives one potential everywhere inside: e/C
for r in (0.2 * R, 0.6 * R, 0.95 * R):
    assert np.isclose(shell_integral(r, "potential"),
                      const.e / capacitance, rtol=1e-7)
# Just outside, the field differs from its surface value by 2e-4
assert np.isclose(shell_integral(1.0001 * R, "field"), surface_field, rtol=5e-4)
# Stored field energy for one and two electrons
U1, U2 = field_energy(1), field_energy(2)
assert np.isclose(U1, Ec, rtol=1e-6)
assert np.isclose(U2 - U1, 3 * Ec, rtol=1e-6)
assert np.isclose(U2 - 2 * U1, const.e / capacitance, rtol=1e-6)
assert abs(U1 - 0.018) > 0.017       # the 18 meV claim fails
Ec_double_radius = K / (2 * eps_r * 2 * R)

# Grounded concentric shell at distance d from the surface
Ec_shell = Ec * (1 - R / (R + d))
assert np.isclose(field_energy(1, R + d), Ec_shell, rtol=1e-6)

# Grounded plane at z = 0, sphere centre at z = R + d: image charges
height = R + d
charges, positions = [R], [height]
for _ in range(60):
    gap = height + positions[-1]
    charges.append(charges[-1] * R / gap)
    positions.append(height - R**2 / gap)
charges, positions = np.array(charges), np.array(positions)


def plane_potential(x, z):
    return np.sum(charges / np.hypot(x, z - positions)
                  - charges / np.hypot(x, z + positions))


for angle in np.linspace(0, np.pi, 9):
    assert np.isclose(plane_potential(R * np.sin(angle),
                                      height + R * np.cos(angle)), 1, rtol=1e-9)
capacitance_ratio = charges.sum() / R
Ec_plane = Ec / capacitance_ratio
assert Ec_shell < Ec_plane < Ec
scale = K / (eps_r * charges.sum())
plane_field = scale * np.sum(charges / (positions - d)**2
                             + charges / (positions + d)**2)
step = 1e-4
slope = (plane_potential(0, d) - plane_potential(0, d - step)) / step
assert np.isclose(scale * slope, plane_field, rtol=1e-3)

# Thermal occupation of the charge states
kT = const.k * temperature / const.e


def neutral_fraction(energy):
    n = np.arange(-30, 31)
    return 1 / np.exp(-n**2 * energy / kT).sum()


P_isolated, P_plane = neutral_fraction(Ec), neutral_fraction(Ec_plane)
for energy, probability in ((Ec, P_isolated), (Ec_plane, P_plane)):
    theta = float(jtheta(3, 0, np.exp(-energy / kT)))
    assert np.isclose(probability, 1 / theta, rtol=1e-10)

# One trapped charge: the neutral sphere takes the surface average of its potential
trap_distance = R + 3.0
trap_shift = K / (eps_r * trap_distance)
assert np.isclose(shell_integral(trap_distance, "potential"), trap_shift, rtol=1e-7)

# Free-electron metal: mean spacing per orbital, tested by counting states in an
# equal-volume box. In a perfect sphere many orbitals share one energy, so the
# distinct levels lie much farther apart.
volume = 4 * np.pi * R**3 / 3
N = electron_density * volume
kF = (3 * np.pi**2 * electron_density)**(1 / 3)
hbar2_2m = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
EF = hbar2_2m * kF**2
spacing = 4 * EF / (3 * N)
n = np.arange(-20, 21)
squares = n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2
box_energies = hbar2_2m * (2 * np.pi)**2 / volume**(2 / 3) * squares
count = np.sum(abs(box_energies - EF) < 0.1 * EF)
# Shells of lattice points make the count uneven by a few per cent
assert np.isclose(0.2 * EF / count, spacing, rtol=0.05)

# Thomas-Fermi penetration of the field into the metal
screening = 1 / np.sqrt(4 * np.pi * K * 1.5 * electron_density / EF)
penetration = K * screening / (2 * R**2 * (1 - screening / R))
r0 = 1e-3
solution = solve_ivp(lambda r, y: [y[1], y[0] / screening**2 - 2 * y[1] / r],
                     (r0, R), [1.0, r0 / (3 * screening**2)],
                     method="DOP853", rtol=1e-9, atol=1e-12)
psi, psi_slope = solution.y[:, -1]
# The slope at the surface is the field of one charge in the metal, K/R^2
assert np.isclose(0.5 * K / R**2 * psi / psi_slope, penetration, rtol=1e-5)

# Tunnelling through the oxide: upper bound on transmission
kappa = np.sqrt(mass_ratio * barrier / hbar2_2m)
transmission_bound = 4 * np.exp(-2 * kappa * d)
back = expm(-d * np.array([[0, 1], [kappa**2, 0]]))
for ratio in (0.3, 1.0, 3.0):
    k = ratio * kappa
    psi0, slope0 = back @ np.array([1, 1j * k])
    transmission = 1 / abs((psi0 + slope0 / (1j * k)) / 2)**2
    assert transmission <= transmission_bound * (1 + 1e-6)
    if ratio == 1.0:
        assert np.isclose(transmission, transmission_bound, rtol=1e-6)
channels = kF**2 * R**2 / 4
conductance_ratio = 2 * channels * transmission_bound   # in units of e^2/h

print(f"Radius R: {R:.1f} nm")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"e^2/(4 pi eps0): {K:.4f} eV nm")
print(f"Capacitance C: {capacitance * 1e18:.3f} aF")
print(f"Charging energy e^2/(2C): {Ec * 1e3:.2f} meV")
print(f"Charging energy e^2/(2C): {Ec * const.e * 1e21:.3f} zJ")
print(f"Field energy by quadrature, one electron: {U1 * 1e3:.2f} meV")
print(f"Field energy by quadrature, two electrons: {U2 * 1e3:.2f} meV")
print(f"Cost of second electron: {(U2 - U1) * 1e3:.2f} meV")
print(f"Addition spacing e^2/C: {2 * Ec * 1e3:.2f} meV")
print(f"e^2/(4C): {Ec / 2 * 1e3:.2f} meV")
print(f"e^2/(2C) for radius {2 * R:.0f} nm: {Ec_double_radius * 1e3:.2f} meV")
print(f"Oxide thickness to electrode d: {d:.1f} nm")
print(f"Capacitance ratio, plane/isolated: {capacitance_ratio:.3f}")
print(f"Charging energy above plane: {Ec_plane * 1e3:.2f} meV")
print(f"Charging energy inside shell: {Ec_shell * 1e3:.2f} meV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT * 1e3:.2f} meV")
print(f"Ec/kT, isolated: {Ec / kT:.2f}")
print(f"Temperature where kT = Ec: {Ec * const.e / const.k:.0f} K")
print(f"Temperature where kT = Ec/10: {Ec * const.e / const.k / 10:.0f} K")
print(f"Neutral fraction, isolated: {P_isolated:.3f}")
print(f"Neutral fraction, above plane: {P_plane:.3f}")
print(f"Trapped charge distance from centre: {trap_distance:.1f} nm")
print(f"Energy shift by trapped charge, isolated sphere: {trap_shift * 1e3:.2f} meV")
print(f"Electron density (rough): {electron_density:.0f} per nm^3")
print(f"Conduction electrons in sphere: {N:.0f}")
print(f"Fermi energy, free electrons: {EF:.2f} eV")
print(f"Mean spacing per orbital (not between distinct levels): {spacing * 1e3:.3f} meV")
print(f"Thomas-Fermi length: {screening:.4f} nm")
print(f"Energy added by field penetration, Thomas-Fermi model: {penetration * 1e3:.2f} meV")
print(f"Barrier height (rough): {barrier:.1f} eV")
print(f"Tunnelling mass (rough): {mass_ratio:.1f} electron masses")
print(f"Decay constant kappa: {kappa:.2f} per nm")
print(f"Transmission bound: {transmission_bound:.1e}")
print(f"Number of channels: {channels:.0f}")
print(f"Conductance, upper estimate / (e^2/h): {conductance_ratio:.1e}")
print(f"Surface field, isolated: {surface_field * 10:.3f} MV/cm")
print(f"Largest field above plane: {plane_field * 10:.3f} MV/cm")
print(f"Breakdown field (rough): {breakdown:.0f} MV/cm")
assert plane_field * 10 < breakdown
print("all tests passed")
```

Running it gives:

```
Radius R: 5.0 nm
Relative permittivity: 4.0
e^2/(4 pi eps0): 1.4400 eV nm
Capacitance C: 2.225 aF
Charging energy e^2/(2C): 36.00 meV
Charging energy e^2/(2C): 5.768 zJ
Field energy by quadrature, one electron: 36.00 meV
Field energy by quadrature, two electrons: 144.00 meV
Cost of second electron: 108.00 meV
Addition spacing e^2/C: 72.00 meV
e^2/(4C): 18.00 meV
e^2/(2C) for radius 10 nm: 18.00 meV
Oxide thickness to electrode d: 3.0 nm
Capacitance ratio, plane/isolated: 1.479
Charging energy above plane: 24.34 meV
Charging energy inside shell: 13.50 meV
Temperature: 300 K
Thermal energy kT: 25.85 meV
Ec/kT, isolated: 1.39
Temperature where kT = Ec: 418 K
Temperature where kT = Ec/10: 42 K
Neutral fraction, isolated: 0.665
Neutral fraction, above plane: 0.547
Trapped charge distance from centre: 8.0 nm
Energy shift by trapped charge, isolated sphere: 45.00 meV
Electron density (rough): 60 per nm^3
Conduction electrons in sphere: 31416
Fermi energy, free electrons: 5.59 eV
Mean spacing per orbital (not between distinct levels): 0.237 meV
Thomas-Fermi length: 0.0586 nm
Energy added by field penetration, Thomas-Fermi model: 1.71 meV
Barrier height (rough): 3.5 eV
Tunnelling mass (rough): 0.4 electron masses
Decay constant kappa: 6.06 per nm
Transmission bound: 6.4e-16
Number of channels: 917
Conductance, upper estimate / (e^2/h): 1.2e-12
Surface field, isolated: 0.144 MV/cm
Largest field above plane: 0.233 MV/cm
Breakdown field (rough): 10 MV/cm
all tests passed
```
